**Impact-ionisation threshold for parabolic bands, tested by a search over all final momenta**

The program tests E_th = Eg(2mc + mh)/(mc + mh), the least energy above the conduction edge at which an electron can create an electron-hole pair. Here Eg is the direct gap, mc the conduction mass and mh the heavy-hole mass. For six mass pairs it minimises the final energy over all momentum components, finds the threshold by root search, and asserts agreement with the formula to a relative 1e-6; the largest difference printed is 4.9e-14. It also asserts the common group velocity at threshold, the division of energy among the products, and the existence of energy-conserving final states at four energies above threshold. For rough InP parameters the parabolic threshold is 1.509 eV, against a gap of 1.35 eV. A Kane conduction band raises it to 1.726 eV, a larger change than the parabolic model's whole excess over the gap. The output also sizes satellite valleys, hole masses, phonon-assisted onsets, field effects, heating and state filling, but it gives no ionisation rate or breakdown voltage.

## Verification by program

```python
"""Electron-initiated impact ionisation, parabolic direct-gap bands.

Result under test: the lowest energy, measured from the conduction edge, at
which a conduction electron can create an electron-hole pair is
    E_th = gap * (2*mc + mh) / (mc + mh)
mc, mh : conduction and heavy-hole masses (units of the free electron mass)
gap    : band gap;  K : wavevector of the initiating electron
alpha  : Kane nonparabolicity, E*(1 + alpha*E) = k^2/(2*mc); zero if parabolic
Internal units are atomic units; the example is InP with rough parameters.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import ai_zeros

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0]
FIELD_AU = const.physical_constants["atomic unit of electric field"][0]
SPEED_AU = const.physical_constants["atomic unit of velocity"][0]
BOHR_ANG = BOHR * 1e10
KB_EV = const.k / const.e


def conduction(k, mc, alpha=0.0):
    eps = np.dot(k, k) / (2 * mc)
    return 2 * eps / (1 + np.sqrt(1 + 4 * alpha * eps))


def valence(k, mh, gap):
    return -gap - np.dot(k, k) / (2 * mh)


def wavevector(energy, mc, alpha=0.0):
    return np.sqrt(2 * mc * energy * (1 + alpha * energy))


START = np.random.default_rng(4).uniform(-0.5, 0.8, 6)


def cheapest_final_state(energy, mc, mh, gap, alpha=0.0):
    """Least energy needed by the transition, over all final momenta."""
    K = np.array([wavevector(energy, mc, alpha), 0.0, 0.0])

    def cost(x):
        k3, k4 = K[0] * x[:3], K[0] * x[3:]
        kv = k3 + k4 - K
        return (conduction(k3, mc, alpha) + conduction(k4, mc, alpha)
                - valence(kv, mh, gap)) / gap

    best = minimize(cost, START, method="BFGS", options={"gtol": 1e-6})
    k3, k4 = K[0] * best.x[:3], K[0] * best.x[3:]
    return best.fun * gap, k3, k4, k3 + k4 - K


def searched_threshold(mc, mh, gap, alpha=0.0):
    return brentq(lambda e: e - cheapest_final_state(e, mc, mh, gap, alpha)[0],
                  gap, 3 * gap, xtol=1e-11)


def formula_threshold(mc, mh, gap):
    return gap * (2 * mc + mh) / (mc + mh)


# Rough typical InP parameters at room temperature
gap_eV, mc, mh = 1.35, 0.08, 0.60
m_light, m_warp_low, m_warp_high = 0.12, 0.45, 0.90
lattice_ang = 5.87
valley_eV, m_valley, n_valleys = 0.6, 0.4, 4
phonon_eV = 0.043
gap_slope_eV_K = -0.00035
temperature_K, heating_K = 300.0, 100.0
density_cm3 = 1e16
field_MV_cm = 0.5
gap = gap_eV / HARTREE

# Threshold from a search over all momenta, for several mass ratios
mass_pairs = [(mc, mh), (0.2, 0.2), (0.5, 0.1), (0.1, 10.0), (1.0, 0.01),
              (mc, m_light)]
largest_error = 0.0
for m1, m2 in mass_pairs:
    found = searched_threshold(m1, m2, gap)
    error = abs(found / formula_threshold(m1, m2, gap) - 1)
    largest_error = max(largest_error, error)
    assert error < 1e-6, (m1, m2, error)

# Limiting behaviour from the search itself
equal_ratio = searched_threshold(0.2, 0.2, gap) / gap
heavy_ratio = searched_threshold(0.1, 10.0, gap) / gap
light_ratio = searched_threshold(1.0, 0.01, gap) / gap
assert abs(equal_ratio - 1.5) < 1e-5
assert 1.0 < heavy_ratio < 1.02 and 1.98 < light_ratio < 2.0

# Kinetic energy splits into common motion and positive squares
p1, p2, p3 = sp.symbols("p1 p2 p3", real=True)
a, b = sp.symbols("a b", positive=True)
total_mass, total_p = 2 * a + b, p1 + p2 + p3
pairs = [(p1, a), (p2, a), (p3, b)]
kinetic = sum(p**2 / (2 * m) for p, m in pairs)
squares = sum(m * (p / m - total_p / total_mass)**2 / 2 for p, m in pairs)
assert sp.simplify(kinetic - total_p**2 / (2 * total_mass) - squares) == 0

# Final state at threshold: common group velocity and energy shares
E_search = searched_threshold(mc, mh, gap)
E_th = formula_threshold(mc, mh, gap)
M = 2 * mc + mh
K = wavevector(E_th, mc)
V = K / M
_, k3, k4, kv = cheapest_final_state(E_search, mc, mh, gap)


def group_velocity(band, k):
    step = 1e-3 * K
    return np.array([(band(k + step * u) - band(k - step * u)) / (2 * step)
                     for u in np.eye(3)])


for band, k in [(lambda q: conduction(q, mc), k3),
                (lambda q: conduction(q, mc), k4),
                (lambda q: valence(q, mh, gap), kv)]:
    assert np.allclose(group_velocity(band, k), [V, 0, 0], atol=1e-3 * V)
electron_share = E_th * (mc / M)**2
hole_share = E_th * mc * mh / M**2
assert abs(conduction(k3, mc) / electron_share - 1) < 1e-3
assert abs((-valence(kv, mh, gap) - gap) / hole_share - 1) < 1e-3
assert abs(gap + 2 * electron_share + hole_share - E_th) < 1e-12

# Closed below threshold; an exact energy-conserving state exists above it
assert cheapest_final_state(0.99 * E_th, mc, mh, gap)[0] > 0.99 * E_th
for factor in (1.01, 1.3, 2.0, 5.0):
    energy = factor * E_th
    K_now = np.array([wavevector(energy, mc), 0.0, 0.0])

    def imbalance(s):
        extra = np.array([0.0, s, 0.0])
        q3, q4 = K_now * mc / M + extra, K_now * mc / M - extra
        return (conduction(q3, mc) + conduction(q4, mc)
                - valence(q3 + q4 - K_now, mh, gap) - energy)

    root = brentq(imbalance, 0.0, 2 * K_now[0])
    assert root > 0 and abs(imbalance(root)) < 1e-9

# Nonparabolic conduction band: full search against a collinear search
alpha = (1 - mc)**2 / gap
E_kane = searched_threshold(mc, mh, gap, alpha)


def collinear_gap(energy):
    k0 = wavevector(energy, mc, alpha)
    least = minimize_scalar(
        lambda k: 2 * conduction([k], mc, alpha) - valence([2 * k - k0], mh, gap),
        bounds=(0, k0 / 2), method="bounded", options={"xatol": 1e-9})
    return energy - least.fun


assert abs(brentq(collinear_gap, gap, 3 * gap) / E_kane - 1) < 1e-5

# Density of states by differentiating the number of states below E
valley = valley_eV / HARTREE


def states_slope(count):
    step = 1e-4 * E_th
    return (count(E_th + step) - count(E_th - step)) / (2 * step)


dos_valley = states_slope(
    lambda e: n_valleys * (2 * m_valley * (e - valley))**1.5)
dos_parabolic = states_slope(lambda e: wavevector(e, mc)**3)
dos_kane = states_slope(lambda e: wavevector(e, mc, alpha)**3)

# Field effects: acceleration length, blurring energy, interband tunnelling
field = field_MV_cm * 1e8 / FIELD_AU
length_nm = E_th / field * BOHR * 1e9
mu = mc * mh / (mc + mh)
blur = (field**2 / (2 * mu))**(1 / 3)
unit = (2 * mu * field)**(-1 / 3)
points = 1500
h = 12 * unit / (points + 1)
x = h * np.arange(1, points + 1)
ground = eigh_tridiagonal(1 / (mu * h**2) + field * x,
                          np.full(points - 1, -1 / (2 * mu * h**2)),
                          select="i", select_range=(0, 0))[0][0]
assert abs(ground / (-ai_zeros(1)[0][0] * blur) - 1) < 1e-3
action = quad(lambda e: np.sqrt(2 * mc * e * (gap - e) / gap), 0, gap)[0]
tunnel_exponent = 2 * action / field
closed_exponent = np.pi * np.sqrt(mc) * gap**1.5 / (2 * np.sqrt(2) * field)
assert abs(tunnel_exponent / closed_exponent - 1) < 1e-5

# Filling of the final electron states by cold carriers
kT = KB_EV * temperature_K / HARTREE
Nc = 2 * (mc * kT / (2 * np.pi))**1.5
Nc_sum = kT**1.5 * quad(lambda t: np.sqrt(t) * np.exp(-t), 0, 60)[0] \
    * (2 * mc)**1.5 / (2 * np.pi**2)
assert abs(Nc_sum / Nc - 1) < 1e-5
Nc_cm3 = Nc / (BOHR * 100)**3
filling = density_cm3 / Nc_cm3 * np.exp(-electron_share / kT)
assert filling < 0.1

zone_edge = 2 * np.pi / lattice_ang
K_ang = K / BOHR_ANG
print("INPUTS (rough, InP)")
print(f"gap: {gap_eV:.2f} eV")
print(f"conduction mass: {mc:.2f} m0")
print(f"heavy-hole mass: {mh:.2f} m0")
print(f"lattice constant: {lattice_ang:.2f} angstrom")
print(f"temperature: {temperature_K:.0f} K")
print(f"field: {field_MV_cm:.2f} MV/cm")
print("THRESHOLD")
print(f"threshold / gap, formula: {E_th / gap:.5f}")
print(f"threshold, formula: {E_th * HARTREE:.4f} eV")
print(f"threshold, momentum search: {E_search * HARTREE:.4f} eV")
print(f"excess over gap: {(E_th - gap) * HARTREE:.4f} eV")
print(f"largest relative error, {len(mass_pairs)} mass pairs: {largest_error:.1e}")
print(f"threshold / gap, mh = mc: {equal_ratio:.4f}")
print(f"threshold / gap, mh = 100 mc: {heavy_ratio:.4f}")
print(f"threshold / gap, mh = mc/100: {light_ratio:.4f}")
print("STATE AT THRESHOLD")
print(f"initial electron wavevector: {K_ang:.4f} 1/angstrom")
print(f"each final electron wavevector: {K_ang * mc / M:.4f} 1/angstrom")
print(f"hole wavevector: {K_ang * mh / M:.4f} 1/angstrom")
print(f"zone edge 2 pi/a: {zone_edge:.3f} 1/angstrom")
print(f"initial wavevector / zone edge: {K_ang / zone_edge:.3f}")
print(f"common final velocity: {V * SPEED_AU * 100:.2e} cm/s")
print(f"kinetic energy, each electron: {electron_share * HARTREE:.4f} eV")
print(f"kinetic energy, hole: {hole_share * HARTREE:.4f} eV")
print(f"field-acceleration length, no losses: {length_nm:.1f} nm")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"Kane alpha: {alpha / HARTREE:.3f} 1/eV")
print(f"threshold, Kane conduction band: {E_kane * HARTREE:.3f} eV")
print(f"shift from nonparabolicity: {(E_kane - E_th) * HARTREE:.3f} eV")
print(f"L valley above conduction edge: {valley_eV:.2f} eV")
print(f"L valleys: {n_valleys}, mass of each: {m_valley:.2f} m0")
print(f"L/central state density, parabolic: {dos_valley / dos_parabolic:.1f}")
print(f"L/central state density, Kane: {dos_valley / dos_kane:.1f}")
for label, mass in [("low warped", m_warp_low), ("high warped", m_warp_high),
                    ("light-hole", m_light)]:
    value = formula_threshold(mc, mass, gap) * HARTREE
    print(f"threshold, {label} mass {mass:.2f} m0: {value:.3f} eV")
print(f"optical phonon energy: {phonon_eV:.3f} eV")
print(f"onset with phonon absorbed: {gap_eV - phonon_eV:.3f} eV")
print(f"onset with phonon emitted: {gap_eV + phonon_eV:.3f} eV")
print(f"field-blurring energy: {blur * HARTREE:.3f} eV")
print(f"tunnelling exponent: {tunnel_exponent:.1f}")
print(f"tunnelling factor: {np.exp(-tunnel_exponent):.1e}")
print(f"gap slope: {gap_slope_eV_K * 1000:.2f} meV/K")
shift = gap_slope_eV_K * heating_K * E_th / gap
print(f"threshold shift, {heating_K:.0f} K hotter: {shift:.3f} eV")
print(f"carrier density: {density_cm3:.1e} 1/cm3")
print(f"conduction state density Nc: {Nc_cm3:.2e} 1/cm3")
print(f"filling of final electron state: {filling:.4f}")
print("success")
```

Output:

```
INPUTS (rough, InP)
gap: 1.35 eV
conduction mass: 0.08 m0
heavy-hole mass: 0.60 m0
lattice constant: 5.87 angstrom
temperature: 300 K
field: 0.50 MV/cm
THRESHOLD
threshold / gap, formula: 1.11765
threshold, formula: 1.5088 eV
threshold, momentum search: 1.5088 eV
excess over gap: 0.1588 eV
largest relative error, 6 mass pairs: 4.9e-14
threshold / gap, mh = mc: 1.5000
threshold / gap, mh = 100 mc: 1.0099
threshold / gap, mh = mc/100: 1.9901
STATE AT THRESHOLD
initial electron wavevector: 0.1780 1/angstrom
each final electron wavevector: 0.0187 1/angstrom
hole wavevector: 0.1405 1/angstrom
zone edge 2 pi/a: 1.070 1/angstrom
initial wavevector / zone edge: 0.166
common final velocity: 2.71e+07 cm/s
kinetic energy, each electron: 0.0167 eV
kinetic energy, hole: 0.1254 eV
field-acceleration length, no losses: 30.2 nm
NEGLECTED EFFECTS (rough inputs)
Kane alpha: 0.627 1/eV
threshold, Kane conduction band: 1.726 eV
shift from nonparabolicity: 0.218 eV
L valley above conduction edge: 0.60 eV
L valleys: 4, mass of each: 0.40 m0
L/central state density, parabolic: 34.7
L/central state density, Kane: 8.6
threshold, low warped mass 0.45 m0: 1.554 eV
threshold, high warped mass 0.90 m0: 1.460 eV
threshold, light-hole mass 0.12 m0: 1.890 eV
optical phonon energy: 0.043 eV
onset with phonon absorbed: 1.307 eV
onset with phonon emitted: 1.393 eV
field-blurring energy: 0.111 eV
tunnelling exponent: 35.7
tunnelling factor: 3.1e-16
gap slope: -0.35 meV/K
threshold shift, 100 K hotter: -0.039 eV
carrier density: 1.0e+16 1/cm3
conduction state density Nc: 5.68e+17 1/cm3
filling of final electron state: 0.0092
success
```
